# Why a Wafer Flattened at One Temperature Bows at Another: a program that tests the result

```python
"""
Result under test: a wafer with thin films on both faces has curvature
    kappa(T) = 6 [S_front(T) - S_back(T)] / (M_s h^2),
so a back film that flattens it at one temperature fails at another unless
the accumulated thermal changes of the stress-thickness products S agree.
S: film stress times thickness on a flat wafer free of mechanical strain (N/m)
M_s, h: biaxial modulus and thickness of the wafer; R: its radius
K: film biaxial modulus times thickness; alpha: thermal expansion coefficient
Bow: height of the edge above the centre, positive toward the front face.
Units inside: micrometre, MPa, N/m (= MPa micrometre), K.
All material parameters are rough typical values. Film expansions are held
constant; their real variation can change the small bows of the SiN+TiN
designs by as much as those bows themselves.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

T_ROOM, T_HOT = 298.0, 673.0
SPAN = T_HOT - T_ROOM
H, R = 775.0, 150e3
C11, C12, C44 = 166e3, 64e3, 80e3
# film: biaxial modulus (MPa), expansion (1/K), stress at T_ROOM (MPa)
FILMS = {"W": (570e3, 4.5e-6, 1000.0),
         "SiN": (200e3, 2.0e-6, 800.0),
         "TiN": (600e3, 9.4e-6, 500.0),
         "control": (285e3, 6.4e-6, 1000.0)}
FRONT = [("W", 0.5)]
M_S = C11 + C12 - 2 * C12**2 / C11
BOW_PER_FORCE = 3 * R**2 / (M_S * H**2)


def alpha_si(T):
    return (4.0 - 1.4 * np.exp(-(T - T_ROOM) / 150.0)) * 1e-6


def alpha_constant(T):
    return 2.6e-6


def theta_si(T):
    x = T - T_ROOM
    return (4.0 * x - 210.0 * (1 - np.exp(-x / 150.0))) * 1e-6


def film_stress(name, T):
    modulus, alpha, stress = FILMS[name]
    return stress - modulus * (alpha * (T - T_ROOM) - theta_si(T))


def force(stack, T):
    return sum(t * film_stress(name, T) for name, t in stack)


def slope_room(name):
    modulus, alpha, _ = FILMS[name]
    return -modulus * (alpha - alpha_si(T_ROOM))


def bow(back, T):
    return BOW_PER_FORCE * (force(FRONT, T) - force(back, T))


def stiffness(stack):
    return sum(t * FILMS[name][0] for name, t in stack)


# ---- independent road: energy minimum of the complete layered plate ----
def silicon_plane_stress(angle):
    a = C12**2 / C11
    q = np.array([[C11 - a, C12 - a, 0], [C12 - a, C11 - a, 0], [0, 0, C44]])
    c, s = np.cos(angle), np.sin(angle)
    turn = np.array([[c*c, s*s, -c*s], [s*s, c*c, c*s],
                     [2*c*s, -2*c*s, c*c - s*s]])
    return turn.T @ q @ turn


def film_plane_stress(modulus, nu=0.25):
    return modulus / (1 + nu) * np.array(
        [[1, nu, 0], [nu, 1, 0], [0, 0, (1 - nu) / 2]])


def plate_curvature(front, back, T, scale=1.0, expansion=alpha_si,
                    strain_gradient=0.0, angle=0.35):
    """Curvatures (xx, yy, xy) divided by the film thickness scale."""
    wafer_strain = quad(expansion, T_ROOM, T)[0]
    layers = [(-H/2, H/2, silicon_plane_stress(angle), wafer_strain,
               strain_gradient)]
    for stack, side in ((front, 1), (back, -1)):
        edge = H / 2
        for name, thickness in stack:
            modulus, alpha, stress = FILMS[name]
            outer = edge + scale * thickness
            low, high = sorted((side * edge, side * outer))
            natural = -stress / modulus + alpha * (T - T_ROOM)
            layers.append((low, high, film_plane_stress(modulus), natural, 0))
            edge = outer
    points, weights = np.polynomial.legendre.leggauss(3)
    matrix, load = np.zeros((6, 6)), np.zeros(6)
    for low, high, q, natural, gradient in layers:
        for p, w in zip(points, weights):
            z = (low + high) / 2 + p * (high - low) / 2
            dz = w * (high - low) / 2
            basis = np.hstack([np.eye(3), -z * np.eye(3)])
            e = (natural + gradient * z) * np.array([1.0, 1.0, 0.0])
            matrix += dz * basis.T @ q @ basis
            load += dz * basis.T @ q @ e
    return np.linalg.solve(matrix, load)[3:] / scale


def plate_bow(back, T, **options):
    return plate_curvature(FRONT, back, T, **options)[0] * R**2 / 2


# ---- back-side designs ----
back_room = [("SiN", force(FRONT, T_ROOM) / film_stress("SiN", T_ROOM))]
back_hot = [("SiN", force(FRONT, T_HOT) / film_stress("SiN", T_HOT))]
pair = ("SiN", "TiN")
value_row = [film_stress(n, T_ROOM) for n in pair]
t_slope = np.linalg.solve(
    [value_row, [slope_room(n) for n in pair]],
    [force(FRONT, T_ROOM), FRONT[0][1] * slope_room("W")])
t_ends = np.linalg.solve(
    [value_row, [film_stress(n, T_HOT) for n in pair]],
    [force(FRONT, T_ROOM), force(FRONT, T_HOT)])
assert min(t_slope) > 0 and min(t_ends) > 0
back_slope, back_ends = list(zip(pair, t_slope)), list(zip(pair, t_ends))
designs = {"no back film": [], "SiN set at 298 K": back_room,
           "SiN set at 673 K": back_hot,
           "SiN+TiN, value and slope at 298 K": back_slope,
           "SiN+TiN, values at 298 and 673 K": back_ends}

# Curvature law and thermal law against the layered plate, thin-film limit.
temperatures = np.linspace(T_ROOM, T_HOT, 6)
thickness_error = 0.0
for stack in designs.values():
    for T in temperatures:
        k = plate_curvature(FRONT, stack, T, scale=1e-3) * R**2 / 2
        assert np.allclose(k[:2], bow(stack, T), rtol=1e-4, atol=0.01)
        assert abs(k[2]) < 0.01
        full = plate_bow(stack, T)
        thickness_error = max(thickness_error, abs(full - bow(stack, T)))
assert thickness_error < 4.0

# Thermal slope from finite differences of the layered plate.
for name in ("W", "SiN", "TiN"):
    k_up, k_down = [plate_curvature([(name, 0.5)], [], T_ROOM + d,
                                    scale=1e-3)[0] for d in (2, -2)]
    measured = (k_up - k_down) / 4 * M_S * H**2 / 6
    assert np.isclose(measured, 0.5 * slope_room(name), rtol=2e-3)

# Different films with equal slopes: flat always only if slopes stay equal.
control = [("control", 0.5)]
for T in temperatures[1:]:
    steady = plate_bow(control, T, scale=1e-3, expansion=alpha_constant)
    varying = plate_bow(control, T, scale=1e-3)
    excess = theta_si(T) - alpha_si(T_ROOM) * (T - T_ROOM)
    predicted = BOW_PER_FORCE * excess * (stiffness(FRONT)
                                          - stiffness(control))
    assert abs(steady) < 0.01
    assert np.isclose(varying, predicted, rtol=1e-3, atol=0.01)
control_hot = predicted

# Largest bow between two matched end temperatures.
mean_alpha = theta_si(T_HOT) / SPAN
T_worst = T_ROOM - 150 * np.log((4.0 - mean_alpha * 1e6) / 1.4)
grid = np.linspace(T_ROOM, T_HOT, 76)
grid_bow = [plate_bow(back_ends, T, scale=1e-3) for T in grid]
assert abs(grid[np.argmax(np.abs(grid_bow))] - T_worst) < 6

# Second flat temperature of the single-film design.
k_front, k_back = stiffness(FRONT), stiffness(back_room)
alpha_needed = (k_front * FILMS["W"][1] - k_back * FILMS["SiN"][1]) / (
    k_front - k_back)
assert alpha_needed > 4.0e-6
assert all(plate_bow(back_room, T, scale=1e-3) < -1
           for T in np.linspace(T_ROOM + 10, T_HOT, 20))

# ---- sizes of neglected effects ----
nus = []
for angle in (0.0, np.pi / 4):
    compliance = np.linalg.inv(silicon_plane_stress(angle))
    nus.append(-compliance[0, 1] / compliance[0, 0])
nu_low = min(nus)
x, w = np.polynomial.legendre.leggauss(12)
r, wr = (x + 1) / 2, w / 2 * (x + 1) / 2 * 2 * np.pi


def stretch_energy(nu):
    """Membrane energy for E = h = R = kappa = 1, radial motion relaxed."""
    radial = np.array([np.ones_like(r), 3 * r**2])
    hoop = np.array([np.ones_like(r), r**2])
    start = r**2 / 2
    a = (radial * wr) @ radial.T + (hoop * wr) @ hoop.T
    a += nu * ((radial * wr) @ hoop.T + (hoop * wr) @ radial.T)
    c = np.linalg.solve(a, -(radial + nu * hoop) @ (wr * start))
    er, eh = start + c @ radial, c @ hoop
    return np.sum(wr * (er**2 + eh**2 + 2*nu*er*eh)) / (2 * (1 - nu**2))


def large_bow(linear, nu):
    return brentq(lambda b: b * (1 + (1 - nu) * b**2 / (4 * H**2)) - linear,
                  0, linear)


bare = bow([], T_ROOM)
for nu in nus:
    def energy(b):
        k = 2 * b / R**2
        stretch = stretch_energy(nu) / np.pi * M_S * (1 - nu) * H * k**4 * R**4
        return M_S * H**3 * k**2 / 12 + stretch - force(FRONT, T_ROOM) * H * k
    best = minimize_scalar(energy, bounds=(50, 600), method="bounded",
                           options={"xatol": 1e-6}).x
    assert np.isclose(best, large_bow(bare, nu), atol=0.02)
residual = abs(bow(back_room, T_HOT))
loss_bare = bare - large_bow(bare, nu_low)
loss_residual = residual - large_bow(residual, nu_low)

pressure = 2330 * constants.g * H * 1e-6 * 1e-6  # MPa, density in kg/m3


def gravity_sag(nu):
    return 3 * (5 + nu) * pressure * R**4 / (16 * M_S * H**3)


for nu in nus:
    second = np.array([-2 * np.ones_like(r), -12 * r**2])
    over_r = np.array([-2 * np.ones_like(r), -4 * r**2])
    total = second + over_r
    a = (total * wr) @ total.T - (1 - nu) * (
        (second * wr) @ over_r.T + (over_r * wr) @ second.T)
    centre = np.linalg.solve(a, np.array([1 - r**2, 1 - r**4]) @ wr).sum()
    rigidity = M_S * H**3 / (12 * (1 + nu))
    assert np.isclose(centre * pressure * R**4 / rigidity, gravity_sag(nu))

conductivity = 55.0  # W/(m K), silicon near T_HOT
flux = constants.Stefan_Boltzmann * T_HOT**4
drop = flux * H * 1e-6 / conductivity
gradient = alpha_si(T_HOT) * drop / H
bow_gradient = gradient * R**2 / 2
check = plate_curvature([], [], T_HOT, strain_gradient=gradient)[0]
assert np.isclose(-check * R**2 / 2, bow_gradient)
bow_drift = BOW_PER_FORCE * 0.02 * force(FRONT, T_ROOM)
bow_alpha = BOW_PER_FORCE * k_back * 1e-6 * SPAN
sin_hot = film_stress("SiN", T_HOT)
stored = sin_hot**2 * back_room[0][1] / FILMS["SiN"][0]
mismatch = force(FRONT, T_HOT) - force(back_room, T_HOT)
to_ev = 1e-20 / constants.e


def clean(value, digits=1):
    return f"{round(float(value), digits) + 0.0:.{digits}f}"


print(f"Wafer: thickness {H:.0f} um, radius {R/1e3:.0f} mm")
print(f"Si c11, c12, c44: {C11/1e3:.0f}, {C12/1e3:.0f}, {C44/1e3:.0f} GPa")
print(f"Si biaxial modulus: {M_S/1e3:.1f} GPa")
print(f"Si Poisson ratio in plane: {min(nus):.3f} to {max(nus):.3f}")
print(f"Si expansion at 298, 673 K: {alpha_si(T_ROOM)*1e6:.2f}, "
      f"{alpha_si(T_HOT)*1e6:.2f} ppm/K; mean {mean_alpha*1e6:.3f} ppm/K")
print(f"Si thermal strain 298 to 673 K: {theta_si(T_HOT)*1e6:.1f} ppm")
for name in ("W", "SiN", "TiN"):
    m, al, st = FILMS[name]
    print(f"{name}: modulus {m/1e3:.0f} GPa, expansion {al*1e6:.1f} ppm/K, "
          f"stress {st:.0f} MPa at 298 K, {film_stress(name, T_HOT):.1f} "
          "MPa at 673 K")
print(f"Bow per unit force mismatch: {BOW_PER_FORCE:.4f} um per N/m")
print(f"W thickness: {FRONT[0][1]:.3f} um")
print(f"SiN thickness set at 298 K: {back_room[0][1]:.4f} um")
print(f"SiN thickness set at 673 K: {back_hot[0][1]:.4f} um")
print(f"SiN, TiN, value and slope: {t_slope[0]:.4f}, {t_slope[1]:.4f} um")
print(f"SiN, TiN, values at ends: {t_ends[0]:.4f}, {t_ends[1]:.4f} um")
print(f"K of W, SiN(298 K design): {k_front:.0f}, {k_back:.0f} N/m")
print(f"K of back pair, slope and ends: {stiffness(back_slope):.0f}, "
      f"{stiffness(back_ends):.0f} N/m")
print(f"Slope at 298 K, W and SiN: {0.5*slope_room('W'):.4f}, "
      f"{back_room[0][1]*slope_room('SiN'):.4f} N/m/K")
print(f"S at 298 K, W and SiN: {force(FRONT, T_ROOM):.1f}, "
      f"{force(back_room, T_ROOM):.1f} N/m")
print(f"S at 673 K, W and SiN: {force(FRONT, T_HOT):.1f}, "
      f"{force(back_room, T_HOT):.1f} N/m")
print(f"Mismatch at 673 K: {mismatch:.1f} N/m = {mismatch*to_ev:.2f} eV/A^2")
for label, stack in designs.items():
    print(f"Bow, {label}: {clean(bow(stack, T_ROOM))} um at 298 K, "
          f"{clean(bow(stack, T_HOT))} um at 673 K")
print(f"Worst bow between matched ends: {bow(back_ends, T_worst):.2f} um "
      f"at {T_worst:.0f} K")
print(f"Mean Si expansion needed for second flat T: "
      f"{alpha_needed*1e6:.2f} ppm/K")
print(f"Control film: modulus {FILMS['control'][0]/1e3:.0f} GPa, expansion "
      f"{FILMS['control'][1]*1e6:.1f} ppm/K, 0.5 um, 1000 MPa")
print(f"Control bow at 673 K with varying Si expansion: {control_hot:.1f} um")
print(f"Largest finite-thickness error, all designs: {thickness_error:.2f} um")
print(f"Large-deflection loss if kept spherical, no back film and residual bow: {loss_bare:.1f}, "
      f"{loss_residual:.2f} um")
print(f"Gravity sag on continuous edge ring: {gravity_sag(min(nus)):.0f} to "
      f"{gravity_sag(max(nus)):.0f} um")
print(f"Radiative flux at 673 K, black face: {flux/1e3:.2f} kW/m^2")
print(f"Si conductivity used: {conductivity:.0f} W/m/K")
print(f"Temperature drop through wafer: {drop:.3f} K, "
      f"bow size {bow_gradient:.1f} um")
print(f"Bow from 2 percent unequal modulus drift: {bow_drift:.1f} um")
print(f"Bow change per 1 ppm/K in SiN expansion: {bow_alpha:.1f} um")
print(f"Elastic energy stored in SiN at 673 K: {stored:.2f} J/m^2")
print("OK")
```

Printed output:

```
Wafer: thickness 775 um, radius 150 mm
Si c11, c12, c44: 166, 64, 80 GPa
Si biaxial modulus: 180.7 GPa
Si Poisson ratio in plane: 0.061 to 0.278
Si expansion at 298, 673 K: 2.60, 3.89 ppm/K; mean 3.486 ppm/K
Si thermal strain 298 to 673 K: 1307.2 ppm
W: modulus 570 GPa, expansion 4.5 ppm/K, stress 1000 MPa at 298 K, 783.3 MPa at 673 K
SiN: modulus 200 GPa, expansion 2.0 ppm/K, stress 800 MPa at 298 K, 911.4 MPa at 673 K
TiN: modulus 600 GPa, expansion 9.4 ppm/K, stress 500 MPa at 298 K, -830.7 MPa at 673 K
Bow per unit force mismatch: 0.6221 um per N/m
W thickness: 0.500 um
SiN thickness set at 298 K: 0.6250 um
SiN thickness set at 673 K: 0.4297 um
SiN, TiN, value and slope: 0.5323, 0.1484 um
SiN, TiN, values at ends: 0.5455, 0.1271 um
K of W, SiN(298 K design): 285000, 125000 N/m
K of back pair, slope and ends: 195478, 185389 N/m
Slope at 298 K, W and SiN: -0.5415, 0.0750 N/m/K
S at 298 K, W and SiN: 500.0, 500.0 N/m
S at 673 K, W and SiN: 391.6, 569.7 N/m
Mismatch at 673 K: -178.0 N/m = -11.11 eV/A^2
Bow, no back film: 311.1 um at 298 K, 243.6 um at 673 K
Bow, SiN set at 298 K: 0.0 um at 298 K, -110.8 um at 673 K
Bow, SiN set at 673 K: 97.2 um at 298 K, 0.0 um at 673 K
Bow, SiN+TiN, value and slope at 298 K: 0.0 um at 298 K, 18.5 um at 673 K
Bow, SiN+TiN, values at 298 and 673 K: 0.0 um at 298 K, 0.0 um at 673 K
Worst bow between matched ends: -3.45 um at 448 K
Mean Si expansion needed for second flat T: 6.45 ppm/K
Control film: modulus 285 GPa, expansion 6.4 ppm/K, 0.5 um, 1000 MPa
Control bow at 673 K with varying Si expansion: 29.5 um
Largest finite-thickness error, all designs: 2.32 um
Large-deflection loss if kept spherical, no back film and residual bow: 10.6, 0.52 um
Gravity sag on continuous edge ring: 101 to 106 um
Radiative flux at 673 K, black face: 11.63 kW/m^2
Si conductivity used: 55 W/m/K
Temperature drop through wafer: 0.164 K, bow size 9.2 um
Bow from 2 percent unequal modulus drift: 6.2 um
Bow change per 1 ppm/K in SiN expansion: 29.2 um
Elastic energy stored in SiN at 673 K: 2.60 J/m^2
OK
```
